# Thermal Frequency Offset of an Injection-Locked Spin-Torque Oscillator: a program that tests the result

```python
"""
Mean frequency offset of a noisy injection-locked spin-torque oscillator.

Oscillator (frame rotating at the injected frequency), power p = |c|^2:
  dc/dt = -i[Delta + N(p-p0)]c - G(p-p0)c + F + f,  <f f*> = 2 Df delta(t-t')
Reduced phase equation: dphi/dt = Delta - K sin(phi) + sqrt(2D) xi
  nu = N/G, K = F/sqrt(p0)*sqrt(1+nu^2), D = (1+nu^2) Df/(2 p0)
Result under test (Delta > 0, odd in Delta):
  offset = D(1-exp(-2 pi Delta/D))
           / int_0^{2pi} exp(-Delta y/D) I0(2K/D sin(y/2)) dy
         = D sinh(pi Delta/D) / (pi |I_{i Delta/D}(K/D)|^2)
All rates are in rad/ns unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import i0, i0e, gamma as gamma_function

nodes, node_weights = np.polynomial.legendre.leggauss(400)
nodes, node_weights = 0.5 * (nodes + 1), 0.5 * node_weights


def thermal_offset(delta, K, D):
    """Stationary-current formula; y = 2 pi t^2 resolves small y."""
    if delta == 0:
        return 0.0
    if delta < 0:
        return -thermal_offset(-delta, K, D)
    y = 2 * np.pi * nodes**2
    z = 2 * K / D * np.sin(y / 2)
    integrand = np.exp(z - delta * y / D) * i0e(z) * 4 * np.pi * nodes
    return -D * np.expm1(-2 * np.pi * delta / D) / np.dot(node_weights, integrand)


def deterministic_offset(delta, K):
    return np.sign(delta) * np.sqrt(max(delta**2 - K**2, 0.0))


def escape_offset(delta, K, D):
    """Weak-noise phase-slip estimate inside the locking range."""
    root = np.sqrt(K**2 - delta**2)
    barrier = 2 * root - 2 * delta * np.arccos(delta / K)
    return -root * np.exp(-barrier / D) * np.expm1(-2 * np.pi * delta / D)


def fokker_planck_offset(delta, K, D, n=129):
    """Direct spectral solution for the stationary density on the circle."""
    phi = 2 * np.pi * np.arange(n) / n
    k = np.fft.fftfreq(n, 1 / n)
    deriv = np.real(np.fft.ifft(1j * k[:, None] * np.fft.fft(np.eye(n), axis=0), axis=0))
    drift = delta - K * np.sin(phi)
    operator = -deriv * drift[None, :] + D * deriv @ deriv
    system = np.vstack([operator, np.full(n, 2 * np.pi / n)])
    density = np.linalg.lstsq(system, np.append(np.zeros(n), 1.0), rcond=None)[0]
    current = drift * density - D * deriv @ density
    mean_drift = 2 * np.pi * np.mean(drift * density)
    assert density.min() > 0
    assert np.max(np.abs(2 * np.pi * current - mean_drift)) < 1e-7
    return mean_drift


# Integral formula and Bessel form against the direct stationary solution
for delta, K, D in [(0.3, 1, 0.25), (1, 1, 0.1), (1.5, 1, 0.3), (0.5, 1, 2), (-0.7, 1, 0.4)]:
    value = thermal_offset(delta, K, D)
    assert abs(value - fokker_planck_offset(delta, K, D)) < 1e-8
    bessel = mp.besseli(mp.mpc(0, delta / D), K / D)
    closed = D * mp.sinh(mp.pi * delta / D) / (mp.pi * abs(bessel)**2)
    assert abs(value - float(closed)) < 1e-9

# Bounds, and growth of the offset with noise, from the direct solution
for ratio in (0.3, 0.8, 1.0, 1.2, 2.0):
    series = [fokker_planck_offset(ratio, 1, D) for D in (0.1, 0.3, 1.0, 3.0)]
    assert np.all(np.diff(series) > 0)
    assert deterministic_offset(ratio, 1) < series[0] and series[-1] < ratio

# Noise-free limit outside: period by quadrature of the deterministic motion
period = quad(lambda x: 1 / (1.2 - np.sin(x)), 0, 2 * np.pi)[0]
assert abs(thermal_offset(1.2, 1, 0.001) * period / (2 * np.pi) - 1) < 1e-3
assert abs(deterministic_offset(1.2, 1) * period / (2 * np.pi) - 1) < 1e-8

# Weak-noise escape: error must vanish in proportion to D
escape_errors = [abs(escape_offset(0.5, 1, D) / thermal_offset(0.5, 1, D) - 1)
                 for D in (1 / 40, 1 / 80)]
assert escape_errors[0] < 0.03 and 1.7 < escape_errors[0] / escape_errors[1] < 2.3

# Edge law, centre slope and weak-injection pulling
edge_constant = 3 * np.sqrt(2 * np.pi) / (gamma_function(1 / 6) * 24**(1 / 6))
assert abs(thermal_offset(1, 1, 0.001) / (edge_constant * 0.001**(1 / 3)) - 1) < 0.01
assert abs(fokker_planck_offset(1e-3, 1, 0.5) / 1e-3 * i0(2.0)**2 - 1) < 1e-4
pulling = 0.7 - fokker_planck_offset(0.7, 0.05, 1)
assert abs(pulling / (0.05**2 * 0.7 / (2 * (0.7**2 + 1))) - 1) < 0.01

# Worked example: rough CoFeB/MgO nanopillar regime, round input values
frequency_GHz, temperature = 8.0, 300.0
diameter_nm, thickness_nm, magnetization = 70.0, 1.5, 1.2e6
gilbert, supercriticality, damping_slope, nu = 0.01, 2.0, 3.0, -2.0
injection_MHz = 3.0
to_MHz = 1e3 / (2 * np.pi)
gyro = const.physical_constants['electron gyromag. ratio'][0]
omega = 2 * np.pi * frequency_GHz
volume = np.pi / 4 * diameter_nm**2 * thickness_nm * 1e-27
moment = magnetization * volume
p0 = (supercriticality - 1) / (supercriticality + damping_slope)
linear_damping = gilbert * omega
damping = linear_damping * (1 + damping_slope * p0)
relax = (supercriticality + damping_slope) * linear_damping * p0
energy_slope = 2 * moment * omega * 1e9 / gyro
thermal_power = const.k * temperature / energy_slope
Df = damping * thermal_power
D = (1 + nu**2) * Df / (2 * p0)
F = injection_MHz / to_MHz * np.sqrt(p0)
K = F / np.sqrt(p0) * np.sqrt(1 + nu**2)

# Thermal power from the Boltzmann average over the precession angle
field_energy = moment * omega * 1e9 / gyro / (const.k * temperature)
theta_max = np.arccos(1 - 40 / field_energy)


def boltzmann(theta):
    return np.sin(theta) * np.exp(-field_energy * (1 - np.cos(theta)))


partition = quad(boltzmann, 0, theta_max)[0]
mean_power = quad(lambda x: boltzmann(x) * (1 - np.cos(x)) / 2, 0, theta_max)[0] / partition
assert abs(mean_power / thermal_power - 1) < 1e-6


def simulate(relax_rate, detunings, drives, seed, walkers=1500):
    """Full complex-amplitude equation; returns winding rate, error, diffusion."""
    rng = np.random.default_rng(seed)
    G = relax_rate / p0
    N = nu * G
    dt = 0.1 / relax_rate
    detunings, drives = detunings[:, None], drives[:, None]
    shape = (len(detunings), walkers)
    c = np.sqrt(p0) * np.exp(2j * np.pi * rng.random(shape))
    burn, run = int(300 / (5 * dt)), int(1200 / (5 * dt))
    winding = np.zeros(shape)
    for block in range(burn + run):
        previous = c
        for _ in range(5):
            excess = c.real**2 + c.imag**2 - p0
            noise = rng.standard_normal((shape[0], 2 * walkers)).view(complex)
            c = c * np.exp(-(G + 1j * N) * dt * excess - 1j * detunings * dt)
            c = c + drives * dt + np.sqrt(Df * dt) * noise
        if block >= burn:
            winding -= np.angle(c * previous.conj())
    duration = run * 5 * dt
    spread = winding.std(axis=1, ddof=1)
    return (winding.mean(axis=1) / duration, spread / duration / np.sqrt(walkers),
            spread**2 / (2 * duration))


test_MHz = np.array([3.0, 6.0, 9.0, 5.0])
test_detunings = test_MHz / to_MHz
test_drives = np.array([F, F, F, 0.0])
predicted = np.array([thermal_offset(d, K if f > 0 else 0.0, D)
                      for d, f in zip(test_detunings, test_drives)])
simulated, errors, diffusion = simulate(relax, test_detunings, test_drives, 11)
deviation = simulated - predicted
lag_scale = K**2 / (2 * relax)
# The phase equation omits terms of relative order K/(2*relax) and D/(2*relax);
# the relative error of the offset can be larger inside the locking range.
# The tolerance is lag_scale plus 4 sigma for sampling
assert np.all(np.abs(deviation[:3]) < lag_scale + 4 * errors[:3])
assert abs(deviation[3]) < 4 * errors[3]
assert abs(diffusion[3] / D - 1) < 4 * np.sqrt(2 / 1500)
slow, slow_errors, _ = simulate(relax / 4, test_detunings, test_drives, 12)
slow_deviation = slow - predicted
assert np.max(np.abs(slow_deviation[:3])) > np.max(np.abs(deviation[:3]))

for delta in test_detunings[:3]:
    assert abs(thermal_offset(delta, K, D) - fokker_planck_offset(delta, K, D)) < 1e-8

# Sizes of omitted effects at one detuning inside the locking range
sample_MHz = 4.0
sample = sample_MHz / to_MHz
sample_offset = thermal_offset(sample, K, D)
hot_offset = thermal_offset(sample, K, D * (temperature + 30) / temperature)
wander_MHz = 1.0
hermite_x, hermite_w = np.polynomial.hermite_e.hermegauss(24)
wander_offset = sum(w * thermal_offset(sample + x * wander_MHz / to_MHz, K, D)
                    for x, w in zip(hermite_x, hermite_w)) / np.sqrt(2 * np.pi)
power_spread = np.sqrt(Df / (relax / p0))
noise_slope = damping_slope / (1 + damping_slope * p0) - nu * relax / p0 / omega
counter_shift = (F / np.sqrt(p0))**2 / (2 * omega)
quantum_ratio = const.hbar * omega * 1e9 / (const.k * temperature)

print(f"free frequency: {frequency_GHz:.1f} GHz; temperature: {temperature:.0f} K")
print(f"free layer: diameter {diameter_nm:.0f} nm, thickness {thickness_nm:.1f} nm")
print(f"magnetization: {magnetization:.2e} A/m; Gilbert damping: {gilbert}")
print(f"supercriticality: {supercriticality}; damping slope Q: {damping_slope}")
print(f"shear nu: {nu}; injection rate F/sqrt(p0)/2pi: {injection_MHz} MHz")
print(f"limit-cycle power p0: {p0:.3f}")
print(f"positive damping at p0: {damping:.4f} rad/ns")
print(f"amplitude rate Gamma_p: {relax:.4f} rad/ns")
print(f"energy slope dE/dp: {energy_slope:.4e} J")
print(f"thermal power kT/(dE/dp): {thermal_power:.4e}")
print(f"noise strength Df: {Df:.4e} rad/ns")
print(f"phase diffusion D: {D:.5f} rad/ns")
print(f"free linewidth FWHM D/pi: {D / np.pi * 1e3:.3f} MHz")
print(f"locking rate K: {K:.5f} rad/ns; half-width K/2pi: {K * to_MHz:.3f} MHz")
print(f"K/D: {K / D:.3f}; centre slope 1/I0(K/D)^2: {1 / i0(K / D)**2:.5f}")
print("detuning, noise-free offset, thermal offset (all MHz):")
for detuning_MHz in (1.0, 2.0, 4.0, 6.0, K * to_MHz, 8.0, 10.0, 15.0):
    d = detuning_MHz / to_MHz
    cold = deterministic_offset(d, K) if abs(d / K - 1) > 1e-12 else 0.0
    print(f"  {detuning_MHz:7.3f} {cold * to_MHz:8.4f} {thermal_offset(d, K, D) * to_MHz:8.4f}")
print(f"escape estimate at {sample_MHz} MHz: {escape_offset(sample, K, D) * to_MHz:.4f} MHz")
print(f"edge constant C: {edge_constant:.5f}")
print(f"edge-law offset: {edge_constant * K**(2 / 3) * D**(1 / 3) * to_MHz:.4f} MHz")
print(f"escape error, Delta=K/2, K/D=40 and 80: {escape_errors[0]:.4f}, {escape_errors[1]:.4f}")
print("full simulation: detuning, offset, std error, formula (MHz):")
for j in range(3):
    print(f"  {test_MHz[j]:.1f} {simulated[j] * to_MHz:.4f} {errors[j] * to_MHz:.4f}"
          f" {predicted[j] * to_MHz:.4f}")
print(f"no injection, detuning {test_MHz[3]} MHz: {simulated[3] * to_MHz:.4f}"
      f" +- {errors[3] * to_MHz:.4f} MHz")
print(f"simulated/predicted free phase diffusion: {diffusion[3] / D:.3f}")
print(f"largest deviation, example Gamma_p: {np.max(np.abs(deviation[:3])) * to_MHz:.4f} MHz")
print(f"largest deviation, Gamma_p/4: {np.max(np.abs(slow_deviation[:3])) * to_MHz:.4f} MHz")
print(f"lag scale K^2/(2 Gamma_p)/2pi: {lag_scale * to_MHz:.4f} MHz")
print(f"K/(2 Gamma_p): {K / (2 * relax):.4f}; D/(2 Gamma_p): {D / (2 * relax):.4f}")
print(f"rms power fluctuation / p0: {power_spread / p0:.4f}")
print(f"noise-strength change over rms power: {100 * noise_slope * power_spread:.2f} %")
print(f"offset at {sample_MHz} MHz, 30 K hotter: {hot_offset * to_MHz:.4f} MHz")
print(f"same at 300 K, {wander_MHz} MHz rms slow wander: {wander_offset * to_MHz:.4f} MHz")
print(f"loose upper bound on counter-rotating shift: {counter_shift * to_MHz:.6f} MHz")
print(f"quantum ratio hbar omega/kT: {quantum_ratio:.5f}")
print("success")
```

Running it gives:

```
free frequency: 8.0 GHz; temperature: 300 K
free layer: diameter 70 nm, thickness 1.5 nm
magnetization: 1.20e+06 A/m; Gilbert damping: 0.01
supercriticality: 2.0; damping slope Q: 3.0
shear nu: -2.0; injection rate F/sqrt(p0)/2pi: 3.0 MHz
limit-cycle power p0: 0.200
positive damping at p0: 0.8042 rad/ns
amplitude rate Gamma_p: 0.5027 rad/ns
energy slope dE/dp: 3.9549e-18 J
thermal power kT/(dE/dp): 1.0473e-03
noise strength Df: 8.4229e-04 rad/ns
phase diffusion D: 0.01053 rad/ns
free linewidth FWHM D/pi: 3.351 MHz
locking rate K: 0.04215 rad/ns; half-width K/2pi: 6.708 MHz
K/D: 4.003; centre slope 1/I0(K/D)^2: 0.00778
detuning, noise-free offset, thermal offset (all MHz):
    1.000   0.0000   0.0119
    2.000   0.0000   0.0573
    4.000   0.0000   0.6154
    6.000   0.0000   2.4626
    6.708   0.0000   3.3517
    8.000   4.3589   5.0525
   10.000   7.4162   7.6211
   15.000  13.4164  13.4487
escape estimate at 4.0 MHz: 0.7448 MHz
edge constant C: 0.79544
edge-law offset: 3.3605 MHz
escape error, Delta=K/2, K/D=40 and 80: 0.0117, 0.0057
full simulation: detuning, offset, std error, formula (MHz):
  3.0 0.2129 0.0106 0.2133
  6.0 2.3999 0.0259 2.4626
  9.0 6.3431 0.0235 6.3563
no injection, detuning 5.0 MHz: 4.9929 +- 0.0178 MHz
simulated/predicted free phase diffusion: 1.068
largest deviation, example Gamma_p: 0.0627 MHz
largest deviation, Gamma_p/4: 0.2118 MHz
lag scale K^2/(2 Gamma_p)/2pi: 0.2812 MHz
K/(2 Gamma_p): 0.0419; D/(2 Gamma_p): 0.0105
rms power fluctuation / p0: 0.0915
noise-strength change over rms power: 3.62 %
offset at 4.0 MHz, 30 K hotter: 0.7307 MHz
same at 300 K, 1.0 MHz rms slow wander: 0.7834 MHz
loose upper bound on counter-rotating shift: 0.000563 MHz
quantum ratio hbar omega/kT: 0.00128
success
```
